\section*{Becke–Dickson Multicentre Poisson Solver, Built on Two Displaced Gaussian Charges}

\section{Definitions and conventions}

Let $\rho(\mathbf r)$ be a smooth, rapidly decaying number density of like charges. Its electrostatic potential, counted as the energy of one more such charge, is
\begin{equation}
V(\mathbf r)=\int\frac{\rho(\mathbf r')}{|\mathbf r-\mathbf r'|}\,d^3r',
\qquad \nabla^2V=-4\pi\rho, \qquad V\to0 \text{ at infinity}.
\label{poisson}
\end{equation}
The algebra is in atomic units. Numbers are in eV and \aa ngstr\"om, for which the Coulomb constant is $k=14.40$ eV\,\AA.

The centres are $\mathbf R_A$, and $r_A=|\mathbf r-\mathbf R_A|$. The real spherical harmonics $Y_{lm}$ are orthonormal on the unit sphere, with $Y_{00}=1/\sqrt{4\pi}$. They are eigenfunctions of the angular part of the Laplacian, so for any radial function $f$
\begin{equation}
\nabla^2\,[fY_{lm}]=\left[\frac1r\frac{d^2(rf)}{dr^2}-\frac{l(l+1)}{r^2}f\right]Y_{lm}.
\label{laplace}
\end{equation}

The example is a pair of model charges,
\begin{equation}
\rho=g_1+g_2,\qquad
g_i=\frac{q_i}{(\pi\sigma_i^2)^{3/2}}\,e^{-|\mathbf r-\mathbf R_i|^2/\sigma_i^2},
\label{gauss}
\end{equation}
with $q_1=2$, $q_2=1$, $\sigma_1=0.40$ \AA, $\sigma_2=0.20$ \AA\ and separation $R=1.20$ \AA.

\section{The example by hand}

Suppose first that the two parts $g_1$ and $g_2$ are known separately. The Poisson equation is linear, so each part may be treated about its own centre and the potentials added.

About its centre $g_i$ is spherical, so its projection on the harmonics has the single component $l=0$. With $u=rV_i$, equation (\ref{laplace}) gives
\begin{equation}
u''=-4\pi r\,\frac{q_i}{(\pi\sigma_i^2)^{3/2}}\,e^{-r^2/\sigma_i^2}.
\end{equation}
Since $-r\,e^{-r^2/\sigma^2}$ is the derivative of $(\sigma^2/2)\,e^{-r^2/\sigma^2}$, one integration gives
\begin{equation}
u'=\frac{4\pi q_i}{\pi^{3/2}\sigma_i^3}\,\frac{\sigma_i^2}{2}\,e^{-r^2/\sigma_i^2}+C
=\frac{2q_i}{\sqrt\pi\,\sigma_i}\,e^{-r^2/\sigma_i^2}+C .
\end{equation}
A nonzero $C$ would make $V_i=u/r$ tend to $C$ at infinity, so $C=0$. The potential is finite at the centre, so $u(0)=0$, and a second integration gives
\begin{equation}
u=q_i\,\mathrm{erf}(r/\sigma_i),\qquad
V=\sum_i\frac{q_i\,\mathrm{erf}(r_i/\sigma_i)}{r_i}.
\label{exact}
\end{equation}
Far away $u\to q_i$, the potential of a point charge. At the centre $V_i=2q_i/(\sqrt\pi\sigma_i)$, which is finite.

At the midpoint $r_1=r_2=0.60$ \AA, and
\begin{equation}
V=14.40\left[\frac{2\,\mathrm{erf}(1.5)}{0.60}+\frac{\mathrm{erf}(3)}{0.60}\right]
=46.37+24.00=70.37\ \text{eV}.
\label{mid}
\end{equation}

These are the four operations of the method: divide, project, solve radially, sum. A molecular density, however, does not arrive as a list of spherical parts. The division used below needs only the total density and the positions of the centres, and the pieces are then no longer spherical.

\section{Dividing the total density}

Choose smooth weights with $\sum_Aw_A(\mathbf r)=1$ and define fragments $\rho_A=w_A\rho$. They add up to $\rho$, so their potentials add up to $V$ whatever the weights are. The weights affect how quickly the angular expansions converge.

For two centres the Becke weights use
\begin{equation}
\mu=\frac{r_1-r_2}{R},\qquad p(\mu)=\frac{3\mu-\mu^3}{2},\qquad
w_1=\frac{1-p(p(p(\mu)))}{2},\qquad w_2=1-w_1 .
\label{becke}
\end{equation}
By the triangle inequality $-1\le\mu\le1$. At centre 1, $\mu=-1$ and $w_1=1$; at the midpoint $\mu=0$ and $w_1=1/2$; at centre 2, $\mu=1$ and $w_1=0$. To see how $w_1$ vanishes near centre 2, put $\mu=1-\varepsilon$:
\begin{equation}
p=\frac{3-3\varepsilon-(1-3\varepsilon+3\varepsilon^2-\varepsilon^3)}{2}
=1-\frac32\varepsilon^2+\frac12\varepsilon^3 .
\end{equation}
Each application of $p$ squares the small distance from 1, up to a factor, so after three applications $w_1\propto\varepsilon^8$. The compact charge at centre 2 is thus almost absent from the fragment that is expanded about centre 1.

In the example the fragment charges are 1.933 and 1.067, not 2 and 1. The net transfer to centre 2 is $\int w_2g_1\,d^3r-\int w_1g_2\,d^3r=0.067$. The part of the broad Gaussian beyond the mid-plane is only $q_1[1-\mathrm{erf}(1.5)]/2=0.034$, so about half of the transfer or more comes from the near side of the plane, where the smooth weight $w_2$ is already nonzero. Fragment charges are bookkeeping quantities of the chosen weights.

\section{Radial equations for a fragment}

Write $r$ for $r_A$ and expand the fragment and its potential:
\begin{equation}
\rho_A=\sum_{lm}\rho_{lm}(r)Y_{lm},\qquad
\rho_{lm}(r)=\int Y_{lm}\,\rho_A\,d\Omega,\qquad
V_A=\sum_{lm}\frac{U_{lm}(r)}{r}Y_{lm}.
\label{project}
\end{equation}
Insert the sums into $\nabla^2V_A=-4\pi\rho_A$, use (\ref{laplace}) with $f=U_{lm}/r$, and compare the coefficients of each harmonic. After multiplication by $r$,
\begin{equation}
U_{lm}''-\frac{l(l+1)}{r^2}U_{lm}=-4\pi r\rho_{lm}.
\label{radial}
\end{equation}

The boundary values follow from the explicit solution
\begin{equation}
U=\frac{4\pi}{2l+1}\left[r^{-l}I+r^{l+1}J\right],\quad
I=\int_0^r s^{l+2}\rho_{lm}(s)\,ds,\quad
J=\int_r^\infty s^{1-l}\rho_{lm}(s)\,ds .
\label{green}
\end{equation}
To verify it, note that $I'=r^{l+2}\rho_{lm}$ and $J'=-r^{1-l}\rho_{lm}$. In $U'$ the terms with $I'$ and $J'$ are $r^2\rho_{lm}-r^2\rho_{lm}=0$, which leaves
\begin{equation}
U'=\frac{4\pi}{2l+1}\left[-l\,r^{-l-1}I+(l+1)r^lJ\right].
\end{equation}
A second differentiation gives
\begin{align}
U''&=\frac{4\pi}{2l+1}\left[l(l+1)\left(r^{-l-2}I+r^{l-1}J\right)-l\,r\rho_{lm}-(l+1)r\rho_{lm}\right]\nonumber\\
&=\frac{l(l+1)}{r^2}U-4\pi r\rho_{lm},
\end{align}
which is (\ref{radial}). Any other solution differs by $a\,r^{l+1}+b\,r^{-l}$. The first term gives a potential that does not vanish at infinity, the second one that is singular at the centre, so $a=b=0$.

At the centre (\ref{green}) gives $U_{lm}(0)=0$. At infinity $J$ drops out for a rapidly decaying density, and $U_{lm}\propto r^{-l}$ vanishes for $l>0$. For $l=0$,
\begin{equation}
U_{00}(\infty)=4\pi\int_0^\infty s^2\rho_{00}\,ds=\sqrt{4\pi}\,q_A,\qquad
q_A=\int\rho_A\,d^3r=\sqrt{4\pi}\int_0^\infty s^2\rho_{00}\,ds .
\label{bc}
\end{equation}
The Gaussian result $u\to q_i$ is the same statement, because $U_{00}Y_{00}=u$.

\section{The radial equation on a finite mesh}

The half-line is mapped to $0<z<1$ by
\begin{equation}
r=r_m\cot^2\frac{\pi z}{2},\qquad z=\frac2\pi\arctan\sqrt{\frac{r_m}{r}} .
\label{map}
\end{equation}
Infinity lies at $z=0$, the centre at $z=1$, and $r=r_m$ at $z=1/2$. With a dot for $d/dz$,
\begin{equation}
\dot r=-\pi r_m\frac{\cot(\pi z/2)}{\sin^2(\pi z/2)}
=-\frac{\pi r}{\sin(\pi z/2)\cos(\pi z/2)}=-\frac{2\pi r}{\sin\pi z}.
\end{equation}
The logarithmic derivative of $|\dot r|$ is then
\begin{equation}
\frac{\ddot r}{\dot r}=\frac{\dot r}{r}-\pi\cot\pi z=-\frac{\pi(2+\cos\pi z)}{\sin\pi z}.
\end{equation}
From $dU/dr=\dot U/\dot r$ follows $d^2U/dr^2=(\ddot U-\dot U\,\ddot r/\dot r)/\dot r^2$. Multiplying (\ref{radial}) by $\dot r^2=4\pi^2r^2/\sin^2\pi z$ gives
\begin{equation}
\ddot U+\frac{\pi(2+\cos\pi z)}{\sin\pi z}\dot U
-\frac{4\pi^2l(l+1)}{\sin^2\pi z}U=-\frac{16\pi^3r^3\rho_{lm}}{\sin^2\pi z}.
\label{mapped}
\end{equation}

On the mesh $z_j=jh$, $h=1/N$, the derivatives are replaced by
\begin{align}
\dot U_j&\approx\frac{45(U_{j+1}-U_{j-1})-9(U_{j+2}-U_{j-2})+(U_{j+3}-U_{j-3})}{60h},\\
\ddot U_j&\approx\frac{270(U_{j+1}+U_{j-1})-27(U_{j+2}+U_{j-2})+2(U_{j+3}+U_{j-3})-490U_j}{180h^2}.
\end{align}
Taylor expansion shows their order. In the first formula the coefficient of $\dot U$ is $2(45-18+3)/60=1$, and the third and fifth derivatives cancel because $45-72+27=0$ and $45-288+243=0$. In the second, the terms in $U_j$ cancel because $2(270-27+2)=490$, the coefficient of $\ddot U$ is $(270-108+18)/180=1$, and the fourth and sixth derivatives cancel because $270-432+162=0$ and $270-1728+1458=0$. Both remainders are of order $h^6$.

Near an end the stencils reach beyond the interval. The map (\ref{map}) is even in $z$ about $z=0$ and about $z=1$. For the densities considered here, $U$ is a power series in $r$ near the centre, and at large $r$ it is a multiple of $r^{-l}$ plus a rapidly vanishing remainder. It therefore continues evenly through both ends, and the missing values are $U_{-j}=U_j$ and $U_{N+j}=U_{N-j}$. A density without these properties at the ends can lower the order.

With $U_N=0$ and $U_0$ taken from (\ref{bc}), or zero for $l>0$, the $N-1$ interior values solve a linear system. Its matrix depends on $l$ but not on $m$. The charge in (\ref{bc}) comes from the same mesh, through $\int r^2f\,dr\approx h\sum_j2\pi r_j^3f(r_j)/\sin\pi z_j$.

For a centred Gaussian of width 0.20 \AA, whose $U_{00}$ is known from (\ref{exact}), and with $r_m=0.60$ \AA, the largest error relative to the asymptotic value of $U_{00}$ is $5.15\times10^{-7}$ for $N=60$ and $9.04\times10^{-9}$ for $N=120$. The observed order is $\log_2(5.15\times10^{-7}/9.04\times10^{-9})=5.83$, close to six.

\section{The general algorithm}

For any number of centres, define $\mu_{AB}=(r_A-r_B)/|\mathbf R_A-\mathbf R_B|$ and
\begin{equation}
P_A=\prod_{B\ne A}\frac{1-p(p(p(\mu_{AB})))}{2},\qquad w_A=\frac{P_A}{\sum_BP_B}.
\end{equation}
The denominator cannot vanish: for the centre nearest to $\mathbf r$ every $\mu_{AB}\le0$, so every factor is at least $1/2$. For two centres $P_1+P_2=1$, because $p$ is odd, and (\ref{becke}) is recovered. The solver then runs as follows.
\begin{enumerate}
\item On spherical shells around each centre, evaluate $w_A\rho$.
\item Project by quadrature, $\rho_{lm}(r_j)=\sum_k\omega_kY_{lm}(\Omega_k)\,\rho_A(r_j,\Omega_k)$, for $l\le L$. The points $\Omega_k$ and weights $\omega_k$ combine Gauss--Legendre points in $\cos\theta$ with uniform points in $\varphi$.
\item Solve (\ref{mapped}) for every $l,m$.
\item Form $V_{lm}=U_{lm}/r$ and interpolate it in $z$ by a cubic spline with zero end slopes, as evenness requires.
\item At any point, sum
\begin{equation}
V(\mathbf r)\approx\sum_A\sum_{l=0}^{L}\sum_{m=-l}^{l}V^A_{lm}(r_A)\,Y_{lm}(\hat{\mathbf r}_A).
\label{sum}
\end{equation}
\end{enumerate}

The spline needs end values. At infinity $V_{lm}=0$, and at the centre $V_{lm}=0$ for $l>0$. For $l=0$ the quotient $U/r$ is undefined at $r=0$. With $f_1,f_2,f_3$ the values of $V_{00}$ one, two and three steps from the centre, the even function has the end value
\begin{equation}
f_0\approx\frac{15f_1-6f_2+f_3}{10}.
\end{equation}
The weights add to 1, the quadratic term cancels because $15-24+9=0$, and the quartic term because $15-96+81=0$.

The identity behind (\ref{sum}) holds for the complete angular sum. The computed potential carries errors from the cutoff $L$, the angular quadrature, the radial mesh and the spline.

\section{The example with the general solver}

The solver receives the total density of (\ref{gauss}) and the two positions, never $g_1$ and $g_2$ separately. The line of centres is along no coordinate axis, so components with $m\ne0$ take part. The settings are $r_m=0.60$ \AA, $N=160$, 3200 angular points per shell and $L=24$, hence $(24+1)^2=625$ harmonics per centre.

At the midpoint the fragments contribute
\begin{equation}
43.38+26.99=70.37\ \text{eV},
\end{equation}
in agreement with (\ref{mid}). The separate terms differ from the Gaussian values 46.37 and 24.00 eV by about 3 eV in opposite directions: the division is different and the sum is the same.

The energy $E=\frac12\int\rho V\,d^3r$ tests the potential over the whole density. For its exact value, consider two Gaussian distributions of positions. The difference of two independent positions is again Gaussian, and its squared width is $\sigma_1^2+\sigma_2^2$ because variances add. The mean inverse distance is therefore the potential (\ref{exact}) of a unit Gaussian of that width at distance $R$. A self energy is half the same expression with equal widths and $R\to0$, that is $\frac12q_i^2\cdot2/(\sqrt\pi\sqrt2\,\sigma_i)$. Hence
\begin{equation}
E=\sum_i\frac{q_i^2}{\sqrt{2\pi}\,\sigma_i}
+\frac{q_1q_2}{R}\,\mathrm{erf}\!\left(\frac{R}{\sqrt{\sigma_1^2+\sigma_2^2}}\right).
\end{equation}
In numbers,
\begin{equation}
E=\frac{14.40}{\sqrt{2\pi}}\left(\frac{4}{0.40}+\frac{1}{0.20}\right)+\frac{14.40\times2}{1.20}\,\mathrm{erf}(2.68)
=86.17+24.00=110.17\ \text{eV},
\end{equation}
or 4.0485 hartree. Quadrature with the solver's potential also gives 110.17 eV.

\section{Angular convergence and its limits}

The largest absolute errors of the potential over 484 points are listed below, for the two-centre solver and for an expansion of the whole density about centre 1.
\begin{center}
\begin{tabular}{rcc}
$L$ & two centres (eV) & one centre (eV)\\
4 & $1.0\times10^{-1}$ & 35\\
8 & $1.2\times10^{-2}$ & 15\\
16 & $5.5\times10^{-4}$ & 1.8\\
24 & $5.2\times10^{-5}$ & 0.12
\end{tabular}
\end{center}

The poor one-centre result can be estimated. On the sphere of radius $R$ about centre 1, a point at angle $\gamma$ from the line of centres lies at squared distance $2R^2(1-\cos\gamma)\approx R^2\gamma^2$ from centre 2. There $g_2\propto e^{-R^2\gamma^2/\sigma_2^2}$, a spot of angular width $\sigma_2/R=1/6$. Harmonics of order $l$ resolve angles of about $1/l$, so an accurate expansion needs $l$ well above $R/\sigma_2=6$. The Becke weight removes almost all of this spot from fragment 1, and about centre 2 the same charge is nearly spherical.

The estimate also marks the limit of the advantage. If the off-centre charge is broad, with $\sigma_2$ comparable to $R$, a one-centre expansion needs few harmonics, and it can even converge faster than the two-centre sum, because the weights give the fragments an angular structure of their own: for $\sigma_2=R$ and $L=8$ the largest errors are about $10^{-4}$ eV with one centre and $10^{-2}$ eV with two. Conversely, a compact charge that lies at none of the centres remains a narrow spot in every fragment that contains it, and then the multicentre sum converges slowly too.

From $L=20$ to $L=24$ the two-centre error falls by a factor of 2.3, whereas each of the three preceding steps of four gained a factor between 4 and 5. The radial mesh and the spline are not the cause. With (\ref{green}) integrated directly at the test points, the error at $L=24$ is still $5.1\times10^{-5}$ eV, and at $L=28$ it has fallen to about $1\times10^{-5}$ eV. The largest truncation error over a fixed set of points does not fall by the same factor at every step in $L$. The numerical check also tests the projection and the radial solver separately, against a Bessel-function expansion and against quadrature of (\ref{green}).

\section*{Calculated quantities}
\begin{verbatim}
Gaussian charges (electron numbers): 2.0, 1.0
Gaussian widths: 0.40, 0.20 angstrom
separation: 1.20 angstrom
second centre (x, y, z): [0.4 0.8 0.8] angstrom
radial mapping length: 0.60 angstrom
radial intervals: 160; interior nodes: 159
angular points per shell: 3200
largest l: 24; harmonics per centre: 625
harmonic overlap, largest deviation: 6.3e-14
projection, largest relative deviation: 2.2e-09
radial solver vs Green function, relative: 7.8e-07
radial error, 60 intervals (relative): 5.15e-07
radial error, 120 intervals (relative): 9.04e-09
observed radial order: 5.83
fragment charge, centre 1: 1.93269 electrons
fragment charge, centre 2: 1.06731 electrons
sum of fragment charges: 3.000000 electrons
midpoint potential, fragment 1: 43.3827 eV
midpoint potential, fragment 2: 26.9881 eV
midpoint potential, solver sum: 70.3708 eV
midpoint potential, exact: 70.3708 eV
potential at centre 1, solver: 93.2410 eV
potential at centre 1, exact: 93.2410 eV
potential at centre 2, solver: 105.2402 eV
potential at centre 2, exact: 105.2402 eV
number of test points: 484
L= 4 largest error: two-centre 1.03e-01 eV, one-centre 3.50e+01 eV
L= 8 largest error: two-centre 1.23e-02 eV, one-centre 1.53e+01 eV
L=12 largest error: two-centre 2.61e-03 eV, one-centre 5.73e+00 eV
L=16 largest error: two-centre 5.45e-04 eV, one-centre 1.84e+00 eV
L=20 largest error: two-centre 1.19e-04 eV, one-centre 5.06e-01 eV
L=24 largest error: two-centre 5.22e-05 eV, one-centre 1.19e-01 eV
exact self energies, sum: 86.1694 eV
exact interaction energy: 23.9959 eV
total energy, solver: 110.1653 eV
total energy, exact: 110.1653 eV
total energy, exact: 4.048499 hartree
\end{verbatim}
